# Thermal expansion as a velocity constraint in low-Mach reactor flow: test program

```python
"""
Result under test: for an ideal gas of fixed composition at constant, uniform
thermodynamic pressure p0,   div u = D(ln T)/Dt.
u: velocity, T: temperature, D/Dt: rate of change following a gas parcel.
Also tested: the corrections when p or the molar mass W changes, and the link
of div u to heating.  Example: hydrogen stagnation flow onto a hot susceptor,
u_r = r*V(z), u_z = w(z), T(z), with z the height above the susceptor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, trapezoid

gamma = 1.4                    # diatomic gas without vibration
cp_over_R = gamma / (gamma - 1)


# ---- Compressible gas column with inertia and sound (units R/W = 1) ----
# The undamped sound waves need an accurate time integrator: velocity errors
# are divided by the small cell width when the divergence is formed.
def heated_column(duration, sealed, method="DOP853", tolerance=1e-10):
    """Return relative errors of the simple law and of the heating law."""
    cells = 24
    mass = 1.0 / cells
    shape = np.exp(-(np.arange(cells) + 0.5) / cells / 0.3)

    def evaluate(t, state):
        edges = np.concatenate(([0.0], state[:cells]))
        speeds = np.concatenate(([0.0], state[cells:2 * cells]))
        temp = state[2 * cells:]
        width = np.diff(edges)
        pressure = mass * temp / width
        div = np.diff(speeds) / width
        heat = 14 / duration * np.sin(np.pi * t / duration)**2 * shape
        temp_rate = (heat - temp * div) * (gamma - 1)
        accel = np.empty(cells)
        accel[:-1] = (pressure[:-1] - pressure[1:]) / mass
        accel[-1] = 0.0 if sealed else (pressure[-1] - 1) / (mass / 2)
        rate = np.concatenate((speeds[1:], accel, temp_rate))
        return rate, div, temp_rate / temp, pressure, heat, width

    start = np.concatenate((np.arange(1, cells + 1) / cells,
                            np.zeros(cells), np.ones(cells)))
    times = np.linspace(0.2, 0.5, 16) * duration
    run = solve_ivp(lambda t, y: evaluate(t, y)[0], (0, times[-1]), start,
                    method=method, t_eval=times, rtol=tolerance,
                    atol=tolerance / 100)
    assert run.success
    simple, heating, scale = [], [], []
    for t, state in zip(run.t, run.y.T):
        _, div, log_t_rate, pressure, heat, width = evaluate(t, state)
        p0_rate = 0.0
        if sealed:
            p0_rate = (gamma - 1) * np.sum(mass * heat) / np.sum(width)
        p0_now = np.sum(pressure * width) / np.sum(width)
        predicted = ((gamma - 1) * mass * heat / width - p0_rate) \
            / (gamma * p0_now)
        simple.append(np.max(np.abs(div - log_t_rate)))
        heating.append(np.max(np.abs(div - predicted)))
        scale.append(np.max(np.abs(div)))
    return max(simple) / max(scale), max(heating) / max(scale)


slow_simple, slow_heating = heated_column(100.0, False)
fast_simple, _ = heated_column(10.0, False)
sealed_simple, sealed_heating = heated_column(100.0, True)
_, coarse_heating = heated_column(100.0, True, "RK45", 1e-7)
assert slow_simple < 0.01 and slow_heating < 0.01
assert fast_simple > 5 * slow_simple
assert sealed_simple > 0.3 and sealed_heating < 0.01, \
    (sealed_simple, sealed_heating, coarse_heating)


# ---- Steady compressible duct flow with heat supply (R/W = 1) ----
def duct_state(x, mach_in):
    flux = mach_in * np.sqrt(gamma)
    thrust = 1 + flux**2
    enthalpy = cp_over_R + flux**2 / 2 + 0.75 * (1 + np.tanh(x))
    b = cp_over_R * thrust / flux
    a = cp_over_R - 0.5
    speed = 2 * enthalpy / (b + np.sqrt(b * b - 4 * a * enthalpy))
    return speed, (thrust - flux * speed) * speed / flux


duct_results = []
for mach_in in (0.01, 0.1, 0.3):
    step = 1e-4
    (ul, tl), (uc, tc), (ur, tr) = [duct_state(x, mach_in)
                                    for x in (-step, 0.0, step)]
    ratio = uc * np.log(tr / tl) / (ur - ul)
    mach_squared = uc**2 / (gamma * tc)
    assert abs(ratio - (1 - gamma * mach_squared)) < 1e-6
    duct_results.append((np.sqrt(mach_squared), ratio))


# ---- Variable molar mass: speed from fixed mass flux at fixed p0 ----
def duct_temp(x):
    return 2 + np.tanh(x)


def duct_molar_mass(x):
    return 1 + 0.3 * np.sin(x)


def duct_speed(x):
    density = duct_molar_mass(x) / duct_temp(x)
    return 0.7 / density


x0, step = 0.4, 1e-4
stretch = (duct_speed(x0 + step) - duct_speed(x0 - step)) / (2 * step)
temp_part = duct_speed(x0) / np.cosh(x0)**2 / duct_temp(x0)
mass_part = duct_speed(x0) * 0.3 * np.cos(x0) / duct_molar_mass(x0)
assert abs(stretch - (temp_part - mass_part)) < 1e-6
assert abs(stretch - temp_part) > 0.05

# ---- Reactor inputs (SI); hydrogen transport values are rough ----
p0 = 100 * const.torr
T_in, T_sus = 300.0, 1300.0
gap, w_in, radius = 0.030, 0.50, 0.100
W = 2.016e-3
mu_in, k_in, exponent = 8.9e-6, 0.18, 0.70
cp = cp_over_R * const.R / W
rho_in = p0 * W / (const.R * T_in)
reynolds = rho_in * w_in * gap / mu_in
peclet = rho_in * cp * w_in * gap / k_in
rate_unit = w_in / gap


# Scaled unknowns: mass flux, V, viscous stress, temperature, k*dT/dz
def flow_rates(s, y, par):
    flux, V, stress, temp, conduction = y
    V_slope = stress / temp**exponent
    T_slope = conduction / temp**exponent
    return np.vstack((-2 * V / temp, V_slope,
                      reynolds * (flux * V_slope + V**2 / temp + par[0]),
                      T_slope, peclet * flux * T_slope))


def flow_boundaries(a, b, par):
    return np.array([a[0], a[1], a[3] - T_sus / T_in,
                     b[0] + 1, b[1], b[3] - 1])


s0 = np.linspace(0, 1, 81)
hot = T_sus / T_in
guess = np.vstack((-s0**2 * (3 - 2 * s0), 3 * s0 * (1 - s0), 3 - 6 * s0,
                   hot + (1 - hot) * s0, (1 - hot) * np.ones_like(s0)))
flow = solve_bvp(flow_rates, flow_boundaries, s0, guess, p=[-2.0],
                 tol=1e-8, max_nodes=20000)
assert flow.success, flow.message


def temperature(s):
    return flow.sol(s)[3]


def velocity(x, y, s):
    flux, V, _, temp, _ = flow.sol(s)
    return np.array([x * V, y * V, flux * temp])


def local_terms(s):
    """Divergence parts from velocity; advection and conduction from T."""
    h, x, y = 0.0005, 0.7, -0.4
    dux = (velocity(x + h, y, s) - velocity(x - h, y, s))[0] / (2 * h)
    duy = (velocity(x, y + h, s) - velocity(x, y - h, s))[1] / (2 * h)
    duz = (velocity(x, y, s + h) - velocity(x, y, s - h))[2] / (2 * h)
    advect = velocity(x, y, s)[2] * np.log(
        temperature(s + h) / temperature(s - h)) / (2 * h)
    d = 0.005
    low, mid, high = [temperature(s + j * d) for j in (-1, 0, 1)]
    k_low, k_high = ((low + mid) / 2)**exponent, ((high + mid) / 2)**exponent
    conduct = (k_high * (high - mid) - k_low * (mid - low)) / d**2 / peclet
    return dux + duy, duz, advect, conduct


s = np.linspace(0, 1, 3001)
flux, V, stress, temp, conduction = flow.sol(s)
w = flux * temp
T_slope = conduction / temp**exponent
expansion = w * T_slope / temp
peak_index = int(np.argmax(expansion))
s_peak, peak = s[peak_index], expansion[peak_index]
rows = []
for height in (0.01, 0.1, 0.2, s_peak, 0.6, 0.8):
    radial, axial, advect, conduct = local_terms(height)
    assert abs(radial + axial - advect) < 2e-4 * peak
    assert abs(radial + axial - conduct) < 3e-3 * peak
    rows.append((height, radial, axial, advect, conduct))
assert rows[0][1] + rows[0][2] < 0.05 * peak
assert 0.05 < s_peak < 0.95

# Whole-gap balance: side outflow minus inflow against conducted heat
outflow = 2 * trapezoid(V, s) * w_in
q_sus = -k_in * T_in / gap * conduction[0]
q_top = -k_in * T_in / gap * conduction[-1]
bought = (gamma - 1) / (gamma * p0) * (q_sus - q_top)
assert abs(outflow - w_in - bought) < 1e-4 * w_in


# Material disc: two faces and the logarithm of its radius
def disc_motion(t, y):
    lower, upper = velocity(0, 0, y[0])[2], velocity(0, 0, y[1])[2]
    return [lower, upper, flow.sol((y[0] + y[1]) / 2)[1]]


def near_susceptor(t, y):
    return (y[0] + y[1]) / 2 - 0.15


near_susceptor.terminal = True
thickness = 0.002
disc = solve_ivp(disc_motion, (0, 50),
                 [0.9 - thickness / 2, 0.9 + thickness / 2, 0.0],
                 events=near_susceptor, rtol=1e-9, atol=1e-12)
assert disc.status == 1
end = disc.y[:, -1]
area_ratio = np.exp(2 * end[2])
thick_ratio = (end[1] - end[0]) / thickness
T_start = temperature(0.9) * T_in
T_end = temperature((end[0] + end[1]) / 2) * T_in
assert abs(area_ratio * thick_ratio / (T_end / T_start) - 1) < 2e-4

# ---- Sizes of neglected effects ----
sound = np.sqrt(gamma * const.R * temp * T_in / W)
speed_edge = np.hypot(radius * V * rate_unit, w * w_in)
mach = np.max(speed_edge / sound)
curvature = flow.p[0] * rho_in * rate_unit**2
radial_drop = abs(curvature) * radius**2 / 2 / p0
work_rate = np.max(np.abs(V)) * rate_unit * abs(curvature) * radius**2 / p0
shear = radius * stress / temp**exponent * w_in / gap**2
friction = np.max(mu_in * temp**exponent * shear**2)
heating_peak = cp_over_R * p0 * peak * rate_unit
silane_x, silane_W = 1e-3, 32.12e-3
silane = np.log(1 + silane_x * (silane_W / W - 1))
mu_sus = mu_in * hot**exponent
free_path = mu_sus / p0 * np.sqrt(np.pi * const.R * T_sus / (2 * W))
prandtl = mu_in * cp / k_in
jump = 2 * gamma / (gamma + 1) * free_path / prandtl \
    * abs(T_slope[0]) * T_in / gap
vib = 6300.0 / T_sus
cp_extra = vib**2 * np.exp(vib) / np.expm1(vib)**2 / cp_over_R
rayleigh = const.g * (T_sus / T_in - 1) * gap**3 \
    / (mu_in / rho_in * k_in / (rho_in * cp))
slm = w_in * np.pi * radius**2 * p0 / const.atm * 273.15 / T_in * 6e4

print("TESTS (column errors relative to largest divergence)")
print(f"open column, slow heating: simple-law error {slow_simple:.1e}")
print(f"open column, 10x faster: simple-law error {fast_simple:.1e}")
print(f"sealed column: simple-law error {sealed_simple:.2f}, "
      f"general law {sealed_heating:.1e}")
print(f"sealed column, coarser integrator (RK45, 1e-7): "
      f"general law {coarse_heating:.1e}")
for m, ratio in duct_results:
    print(f"duct: local Mach {m:.4f}, (u dlnT/dx)/(du/dx) = {ratio:.6f}")
print("INPUTS")
print(f"pressure {p0/const.torr:.0f} Torr = {p0:.0f} Pa; "
      f"T inlet {T_in:.0f} K, susceptor {T_sus:.0f} K")
print(f"gap {gap*1e3:.0f} mm, inlet speed {w_in:.2f} m/s, "
      f"susceptor radius {radius*1e3:.0f} mm")
print(f"viscosity {mu_in:.1e} Pa s, conductivity {k_in:.2f} W/(m K) "
      f"at inlet; both as T^{exponent:.2f}")
print(f"molar mass {W*1e3:.3f} g/mol, gamma {gamma:.1f}, "
      f"cp {cp:.0f} J/(kg K)")
print(f"inlet density {rho_in:.5f} kg/m3, inlet flow {slm:.0f} slm (0 C, 1 atm)")
print(f"Reynolds {reynolds:.2f}, Peclet {peclet:.2f}, Prandtl {prandtl:.3f}")
print("PROFILE: z mm | T K | w m/s | 2V | dw/dz | sum | w dlnT/dz | "
      "conduction (last five 1/s)")
for height, radial, axial, advect, conduct in rows:
    values = np.array([radial, axial, radial + axial, advect, conduct])
    print(f"{height*gap*1e3:6.2f} {temperature(height)*T_in:8.1f} "
          f"{velocity(0, 0, height)[2]*w_in:9.5f} "
          + " ".join(f"{v:8.3f}" for v in values * rate_unit))
print(f"peak divergence {peak*rate_unit:.2f} 1/s at z = {s_peak*gap*1e3:.2f} mm")
print(f"dT/dz at peak {T_slope[peak_index]*T_in/gap/1e3:.2f} K/mm")
print("VOLUME BALANCE (per susceptor area)")
print(f"heat flux from susceptor {q_sus/1e4:.3f} W/cm2, "
      f"into showerhead {q_top/1e4:.5f} W/cm2")
print(f"inflow {w_in:.4f} m/s, side outflow {outflow:.4f} m/s")
print(f"excess {outflow-w_in:.4f} m/s, from heat {bought:.4f} m/s")
print("PARCEL")
print(f"z from {0.9*gap*1e3:.1f} to {(end[0]+end[1])/2*gap*1e3:.1f} mm "
      f"in {disc.t[-1]/rate_unit*1e3:.1f} ms")
print(f"T from {T_start:.1f} to {T_end:.1f} K, ratio {T_end/T_start:.4f}")
print(f"area ratio {area_ratio:.4f}, thickness ratio {thick_ratio:.4f}, "
      f"volume ratio {area_ratio*thick_ratio:.4f}")
print("NEGLECTED EFFECTS")
print(f"largest Mach number {mach:.2e}, gamma*M^2 {gamma*mach**2:.1e}")
print(f"radial pressure drop/p0 {radial_drop:.1e}, "
      f"hydrostatic/p0 {rho_in*const.g*gap/p0:.1e}")
print(f"bound on radial Dlnp/Dt {work_rate:.1e} 1/s")
print(f"viscous heating/peak heating {friction/heating_peak:.1e}")
print(f"silane fraction {silane_x:.0e}: change of ln W {silane:.4f}, "
      f"change of ln T {np.log(hot):.4f}")
print(f"p0 drift of 1 percent per s / peak divergence "
      f"{0.01/(peak*rate_unit):.1e}")
print(f"mean free path at susceptor {free_path*1e6:.2f} um, "
      f"temperature jump {jump:.2f} K (full accommodation)")
print(f"harmonic-oscillator part of the rise in cp at susceptor {cp_extra*100:.1f} percent "
      f"(rough vibrational temperature 6300 K)")
print(f"Rayleigh number with inlet properties {rayleigh:.0f}")
print("success")
```

It prints:

```
TESTS (column errors relative to largest divergence)
open column, slow heating: simple-law error 1.2e-03
open column, 10x faster: simple-law error 9.8e-02
sealed column: simple-law error 0.97, general law 2.5e-04
sealed column, coarser integrator (RK45, 1e-7): general law 1.3e-02
duct: local Mach 0.0110, (u dlnT/dx)/(du/dx) = 0.999830
duct: local Mach 0.1105, (u dlnT/dx)/(du/dx) = 0.982910
duct: local Mach 0.3396, (u dlnT/dx)/(du/dx) = 0.838517
INPUTS
pressure 100 Torr = 13332 Pa; T inlet 300 K, susceptor 1300 K
gap 30 mm, inlet speed 0.50 m/s, susceptor radius 100 mm
viscosity 8.9e-06 Pa s, conductivity 0.18 W/(m K) at inlet; both as T^0.70
molar mass 2.016 g/mol, gamma 1.4, cp 14435 J/(kg K)
inlet density 0.01078 kg/m3, inlet flow 113 slm (0 C, 1 atm)
Reynolds 18.16, Peclet 12.96, Prandtl 0.714
PROFILE: z mm | T K | w m/s | 2V | dw/dz | sum | w dlnT/dz | conduction (last five 1/s)
  0.30   1287.2  -0.00036    2.405   -2.393    0.012    0.012    0.012
  3.00   1168.0  -0.03270   21.789  -20.511    1.278    1.278    1.279
  6.00   1026.0  -0.11474   38.175  -32.700    5.475    5.475    5.476
 17.13    478.2  -0.42030   44.771  -10.044   34.727   34.727   34.725
 18.00    445.5  -0.42805   42.105   -7.889   34.217   34.217   34.214
 24.00    319.8  -0.46966   20.622   -8.319   12.303   12.303   12.304
peak divergence 34.73 1/s at z = 17.13 mm
dT/dz at peak -39.51 K/mm
VOLUME BALANCE (per susceptor area)
heat flux from susceptor 2.133 W/cm2, into showerhead 0.01354 W/cm2
inflow 0.5000 m/s, side outflow 0.9543 m/s
excess 0.4543 m/s, from heat 0.4543 m/s
PARCEL
z from 27.0 to 4.5 mm in 82.0 ms
T from 304.6 to 1098.2 K, ratio 3.6058
area ratio 25.6749, thickness ratio 0.1404, volume ratio 3.6058
NEGLECTED EFFECTS
largest Mach number 1.39e-03, gamma*M^2 2.7e-06
radial pressure drop/p0 3.4e-06, hydrostatic/p0 2.4e-07
bound on radial Dlnp/Dt 1.8e-04 1/s
viscous heating/peak heating 2.5e-06
silane fraction 1e-03: change of ln W 0.0148, change of ln T 1.4663
p0 drift of 1 percent per s / peak divergence 2.9e-04
mean free path at susceptor 5.41 um, temperature jump 0.38 K (full accommodation)
harmonic-oscillator part of the rise in cp at susceptor 5.4 percent (rough vibrational temperature 6300 K)
Rayleigh number with inlet properties 923
success
```
